# Near-field transmission resonance and coupled surface modes of silicon carbide plates: verification in Python

```python
"""
Near-field transmission between two identical SiC half-spaces (vacuum gap d).
Result under test, for in-plane wavenumber k >> sqrt|eps| omega/c and x = k d:
  T = g^2 (U^2-L^2)^2 / {[(L^2-w^2)^2+g^2] [(U^2-w^2)^2+g^2]},  g = gamma*w
  L, U: lossless lower/upper coupled surface-phonon-polariton frequencies,
        where eps = -coth(x/2) (odd potential) and -tanh(x/2) (even potential).
  Two peaks with T = 1 exist only if U - L > gamma; otherwise one peak, T < 1.
Frequencies w are wavenumbers in 1/cm; lengths are in nm unless stated.
eps(w) = eps_inf (w_L^2-w^2-i gamma w)/(w_T^2-w^2-i gamma w).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar, newton

eps_inf, w_T, w_L, gamma = 6.7, 790.0, 970.0, 5.0   # rough typical SiC
gap, temperature = 20.0, 300.0
strength = eps_inf * (w_L**2 - w_T**2)


def permittivity(w, shift=0.0, damping=gamma):
    s = w**2 + 1j * damping * w
    return eps_inf * ((w_L + shift)**2 - s) / ((w_T + shift)**2 - s)


def reflection(e):
    return (e - 1) / (e + 1)


def transmission(r1, r2, x):
    return (4 * r1.imag * r2.imag * np.exp(-2 * x)
            / abs(1 - r1 * r2 * np.exp(-2 * x))**2)


def static_T(w, x):
    r = reflection(permittivity(w))
    return transmission(r, r, x)


def branches(x):
    lower = np.sqrt(w_T**2 + strength / (eps_inf + 1 / np.tanh(x / 2)))
    upper = np.sqrt(w_T**2 + strength / (eps_inf + np.tanh(x / 2)))
    return lower, upper


def two_mode_T(w, x):
    lo, up = branches(x)
    g2 = (gamma * w)**2
    return (g2 * (up**2 - lo**2)**2
            / (((lo**2 - w**2)**2 + g2) * ((up**2 - w**2)**2 + g2)))


def unit_peaks(x):
    lo, up = branches(x)
    a = np.sqrt((up + lo)**2 - gamma**2)
    b = np.sqrt((up - lo)**2 - gamma**2)
    return (a - b) / 2, (a + b) / 2


def extremum_height(x):
    lo, up = branches(x)
    s = up - lo
    return (2 * s * gamma / (s**2 + gamma**2))**2


def vacuum_k(w):
    return 2 * np.pi * w * 1e-7          # 1/cm -> rad/nm


def retarded_T(w, kappa0, polarization="p"):
    """Evanescent transmission with full Fresnel reflection."""
    e, k0 = permittivity(w), vacuum_k(w)
    kappa1 = np.sqrt(kappa0**2 + (1 - e) * k0**2)
    ratio = kappa0 / kappa1
    r = reflection(e * ratio if polarization == "p" else ratio)
    return transmission(r, r, kappa0 * gap)


def retarded_at_k(w, k):
    return retarded_T(w, np.sqrt(k**2 - vacuum_k(w)**2))


def find_peak(function, low, high):
    """Grid search followed by bounded refinement."""
    grid = np.linspace(low, high, 2001)
    i = int(np.clip(np.argmax(function(grid)), 1, 1999))
    best = minimize_scalar(lambda w: -function(w), method="bounded",
                           bounds=(grid[i - 1], grid[i + 1]),
                           options={"xatol": 1e-8})
    return best.x


# Finite elements along the normal, with lengths in units of 1/k.
def region_matrices(x, step=0.03, depth=9.0):
    n_plate = int(round(depth / step))
    n_gap = max(10, int(np.ceil(x / step)))
    sizes = [(n_plate, depth / n_plate), (n_gap, x / n_gap),
             (n_plate, depth / n_plate)]
    total = 2 * n_plate + n_gap + 1
    matrices, start = [], 0
    for count, h in sizes:
        m = np.zeros((total, total))
        for j in range(start, start + count):
            m[j, j] += 1 / h + h / 3
            m[j + 1, j + 1] += 1 / h + h / 3
            m[j, j + 1] += -1 / h + h / 6
            m[j + 1, j] += -1 / h + h / 6
        matrices.append(m)
        start += count
    return matrices, n_plate, n_plate + n_gap


def volume_source_T(x, e1, e2):
    """Thermal sources in all of plate 1, absorption in all of plate 2."""
    (m1, mg, m2), _, _ = region_matrices(x)
    green = np.linalg.inv(e1 * m1 + mg + e2 * m2)
    left, right = m1 @ green, m2 @ green.conj().T
    return 4 * e1.imag * e2.imag * np.sum(left * right.T).real


fem_error = 0.0
for x, w in [(0.7, 925.0), (1.0, 929.0), (1.0, 945.0), (2.5, 948.0)]:
    value = volume_source_T(x, permittivity(w), permittivity(w))
    fem_error = max(fem_error, abs(value - two_mode_T(w, x)))
e_a, e_b = permittivity(940.0), permittivity(940.0, shift=-8.0)
value = volume_source_T(1.5, e_a, e_b)
formula = transmission(reflection(e_a), reflection(e_b), 1.5)
fem_error = max(fem_error, abs(value - formula))
assert fem_error < 3e-3      # linear elements, second order in the step

# Mode conditions and parities from the condensed eigenproblem.
for x in (0.5, 1.0, 2.0):
    (m1, mg, m2), a, b = region_matrices(x)
    ends, inner = [a, b], np.arange(a + 1, b)
    s_gap = mg[np.ix_(ends, ends)] - mg[np.ix_(ends, inner)] @ np.linalg.solve(
        mg[np.ix_(inner, inner)], mg[np.ix_(inner, ends)])
    s_plate = m1[a, a] - m1[a, :a] @ np.linalg.solve(m1[:a, :a], m1[:a, a])
    eta, vectors = eigh(s_gap, s_plate * np.eye(2))
    assert np.allclose(eta, [np.tanh(x / 2), 1 / np.tanh(x / 2)], rtol=1e-3)
    assert vectors[0, 0] * vectors[1, 0] > 0     # upper branch: even
    assert vectors[0, 1] * vectors[1, 1] < 0     # lower branch: odd

# Two-mode form, peak positions, dip and complex mode frequencies.
w_grid = np.arange(600.0, 1200.0, 0.05)
table = []
for x in (0.5, 1.0, 2.0):
    assert np.max(abs(static_T(w_grid, x) - two_mode_T(w_grid, x))) < 1e-9
    lo, up = branches(x)
    window = 0.45 * (up - lo)
    found = [find_peak(lambda w: static_T(w, x), m - window, m + window)
             for m in (lo, up)]
    assert np.allclose(found, unit_peaks(x), rtol=0, atol=1e-3)
    assert all(abs(static_T(w, x) - 1) < 1e-7 for w in found)
    between = np.linspace(found[0], found[1], 4001)
    dip = np.min(static_T(between, x))
    assert abs(dip / extremum_height(x) - 1) < 0.01
    for mode in (lo, up):
        pole = newton(lambda w: 1 - reflection(permittivity(w))**2
                      * np.exp(-2 * x), mode + 0.5 - 2.0j, tol=1e-9, maxiter=100)
        expected = np.sqrt(mode**2 - gamma**2 / 4) - 0.5j * gamma
        assert abs(pole - expected) < 1e-5
    table.append((x, lo, up, found[0], found[1], dip))

# Merger of the two transmission peaks.
x_merge = brentq(lambda x: branches(x)[1] - branches(x)[0] - gamma, 0.5, 8.0)


def count_peaks(x):
    t = static_T(w_grid, x)
    return int(np.sum((t[1:-1] > t[:-2]) & (t[1:-1] > t[2:])))


assert count_peaks(x_merge - 0.1) == 2
assert count_peaks(x_merge + 0.1) == 1
w_s = np.sqrt((eps_inf * w_L**2 + w_T**2) / (eps_inf + 1))
amplitude = 2 * strength / (eps_inf + 1)**2
x_estimate = np.log(amplitude / (gamma * w_s))
assert abs(x_estimate - x_merge) < 0.02
w_single = find_peak(lambda w: static_T(w, 4.0), 900.0, 1000.0)
height_single = static_T(w_single, 4.0)
assert abs(height_single / extremum_height(4.0) - 1) < 1e-3

# Retardation shifts of the peaks at fixed k.
retardation = {}
for x in (0.1, 1.0):
    lo, up = branches(x)
    window = 0.45 * (up - lo)
    full = [find_peak(lambda w: retarded_at_k(w, x / gap),
                      m - window, m + window) for m in (lo, up)]
    retardation[x] = np.array(full) - np.array(unit_peaks(x))
assert np.max(abs(retardation[1.0])) < 0.1

# Heat-transfer coefficient from evanescent waves.
w_heat = np.concatenate([np.arange(20.0, 700.0, 5.0),
                         np.arange(700.0, 1050.0, 0.3),
                         np.arange(1050.0, 3001.0, 10.0)])
kappa = np.geomspace(1e-6, 20 / gap, 1201)
y = const.h * const.c * 100 * w_heat / (const.k * temperature)
thermal = const.k * y**2 * np.exp(-y) / (1 - np.exp(-y))**2


def coefficient(values, stride=1, limit=np.inf):
    keep = np.where(kappa * gap <= limit)[0][::stride]
    w, q = w_heat[::stride], kappa[keep]
    inner = trapezoid(values[::stride][:, keep] * q**2, np.log(q), axis=1)
    inner *= 1e18 / (2 * np.pi)
    return trapezoid(inner * thermal[::stride], w) * const.c * 100


column = w_heat[:, None]
full_p = retarded_T(column, kappa[None, :], "p")
full_s = retarded_T(column, kappa[None, :], "s")
assert max(full_p.max(), full_s.max()) <= 1 + 1e-9
h_p, h_s = coefficient(full_p), coefficient(full_s)
h_static = coefficient(two_mode_T(column, kappa[None, :] * gap))
assert abs(coefficient(full_p, stride=2) / h_p - 1) < 0.01
assert h_s < 0.1 * h_p
share_split = coefficient(full_p, limit=x_merge) / h_p
h_black = 4 * const.sigma * temperature**3

# Other neglected effects.
detuned = {}
for x in (1.0, 2.5):
    r_cold = reflection(permittivity(w_grid))
    r_hot = reflection(permittivity(w_grid, shift=-2.0))
    detuned[x] = np.max(transmission(r_cold, r_hot, x))
x_double = brentq(lambda x: branches(x)[1] - branches(x)[0] - 2 * gamma,
                  0.3, 8.0)
gap_shift = np.array(unit_peaks(1.0 + 1.0 / gap)) - np.array(unit_peaks(1.0))
lattice = 0.44                          # nm, rough
to_meV = const.h * const.c * 100 / const.e * 1000

print(f"eps_inf = {eps_inf:.1f}; gap = {gap:.0f} nm; T = {temperature:.0f} K")
print(f"w_T, w_L, gamma = {w_T:.0f}, {w_L:.0f}, {gamma:.0f} 1/cm")
print(f"single-surface frequency w_s = {w_s:.2f} 1/cm")
print(f"A = {amplitude:.0f} 1/cm^2")
print(f"largest finite-element deviation in T = {fem_error:.1e}")
for x, lo, up, p1, p2, dip in table:
    print(f"kd = {x:.1f}: k = {x / gap:.4f} 1/nm")
    print(f"  eta lower, upper = {1 / np.tanh(x / 2):.4f}, {np.tanh(x / 2):.4f}")
    print(f"  modes lower, upper = {lo:.2f}, {up:.2f} 1/cm")
    print(f"  mode splitting = {up - lo:.2f} 1/cm")
    print(f"  peaks with T=1 = {p1:.2f}, {p2:.2f} 1/cm")
    print(f"  peak splitting = {p2 - p1:.2f} 1/cm")
    print(f"  T at dip = {dip:.4f}; estimate = {extremum_height(x):.4f}")
p1, p2 = unit_peaks(1.0)
print(f"peaks at kd=1 = {p1 * to_meV:.2f}, {p2 * to_meV:.2f} meV")
print(f"merger kd = {x_merge:.4f}; log estimate = {x_estimate:.4f}")
print(f"merger k = {x_merge / gap:.4f} 1/nm")
print(f"merged peak position = {np.sqrt(np.prod(branches(x_merge))):.2f} 1/cm")
lo4, up4 = branches(4.0)
print(f"kd=4: mode splitting = {up4 - lo4:.2f} 1/cm")
print(f"kd=4: single peak at {w_single:.2f} 1/cm, T = {height_single:.4f}")
for x, shifts in retardation.items():
    print(f"retardation shifts, kd={x:.1f}: {shifts[0]:.3f}, {shifts[1]:.3f} 1/cm")
print(f"h, p waves with retardation = {h_p:.1f} W/(m^2 K)")
print(f"h, quasi-static p waves = {h_static:.1f} W/(m^2 K)")
print(f"h, evanescent s waves = {h_s:.2f} W/(m^2 K)")
print(f"h, bound on propagating waves = {h_black:.2f} W/(m^2 K)")
print(f"share of p-wave h up to last grid point below merger kd = {share_split:.3f}")
for x, top in detuned.items():
    print(f"2 1/cm detuning, kd={x:.1f}: highest T = {top:.4f}")
print(f"merger kd with doubled damping = {x_double:.4f}")
print(f"peak shifts for 1 nm wider gap = {gap_shift[0]:.2f}, {gap_shift[1]:.2f} 1/cm")
print(f"merger k times rough lattice spacing = {x_merge / gap * lattice:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
eps_inf = 6.7; gap = 20 nm; T = 300 K
w_T, w_L, gamma = 790, 970, 5 1/cm
single-surface frequency w_s = 948.56 1/cm
A = 71599 1/cm^2
largest finite-element deviation in T = 1.5e-04
kd = 0.5: k = 0.0250 1/nm
  eta lower, upper = 4.0830, 0.2449
  modes lower, upper = 906.06, 964.22 1/cm
  mode splitting = 58.16 1/cm
  peaks with T=1 = 906.16, 964.11 1/cm
  peak splitting = 57.95 1/cm
  T at dip = 0.0291; estimate = 0.0291
kd = 1.0: k = 0.0500 1/nm
  eta lower, upper = 2.1640, 0.4621
  modes lower, upper = 929.28, 959.41 1/cm
  mode splitting = 30.13 1/cm
  peaks with T=1 = 929.48, 959.19 1/cm
  peak splitting = 29.71 1/cm
  T at dip = 0.1044; estimate = 0.1044
kd = 2.0: k = 0.1000 1/nm
  eta lower, upper = 1.3130, 0.7616
  modes lower, upper = 942.86, 953.19 1/cm
  mode splitting = 10.32 1/cm
  peaks with T=1 = 943.50, 952.54 1/cm
  peak splitting = 9.03 1/cm
  T at dip = 0.6155; estimate = 0.6155
peaks at kd=1 = 115.24, 118.92 meV
merger kd = 2.7170; log estimate = 2.7145
merger k = 0.1358 1/nm
merged peak position = 948.43 1/cm
kd=4: mode splitting = 1.38 1/cm
kd=4: single peak at 948.54 1/cm, T = 0.2640
retardation shifts, kd=0.1: -4.214, 0.002 1/cm
retardation shifts, kd=1.0: -0.009, -0.000 1/cm
h, p waves with retardation = 2410.1 W/(m^2 K)
h, quasi-static p waves = 2390.1 W/(m^2 K)
h, evanescent s waves = 31.36 W/(m^2 K)
h, bound on propagating waves = 6.12 W/(m^2 K)
share of p-wave h up to last grid point below merger kd = 0.719
2 1/cm detuning, kd=1.0: highest T = 0.9956
2 1/cm detuning, kd=2.5: highest T = 0.9066
merger kd with doubled damping = 2.0313
peak shifts for 1 nm wider gap = 1.29, -0.43 1/cm
merger k times rough lattice spacing = 0.060
ALL CHECKS PASSED
```
